**Overlaps between ground-state and core-hole PAW orbitals of carbon**

The program tests $\langle T\tilde\psi|T'\tilde\psi'\rangle\simeq\langle\tilde\psi|\tilde\psi'\rangle+\sum_{pq}P_p^*M_{pq}P'_q$ with $M_{pq}=(\phi_p,\phi'_q)-(\tilde\phi_p,\tilde\phi'_q)$. Here $\phi$ and $\tilde\phi$ are all-electron and pseudo partial waves, $P$ are projector coefficients, primes mark the core-hole dataset, and the parentheses denote integrals inside the augmentation radius. It asserts that the explicit remainder accounts for the difference between the formula and the literal transformed product, and that recombining the core-hole waves leaves the formula unchanged. Energies, overlaps and 1s-to-np amplitudes are asserted to agree with separately solved all-electron orbitals within stated tolerances. The determinant rule is asserted against explicitly antisymmetrized three-particle tensors, and the radial solver against hydrogenic results. In the output the largest error of the five valence overlaps is $4.0\times10^{-6}$ with two partial waves per angular momentum, against $2.8\times10^{-3}$ with one. The exchange term lowers the amplitude to the first final p orbital and raises those to the next two.

## Program and output

```python
"""
Result under test: for orbitals of two PAW datasets on one atom,
  <T a | T' b> = <a|b> + sum_pq P_p M_pq P'_q,
  M_pq = <phi_p|phi'_q> - <phit_p|phit'_q>   (integrals inside radius rc),
where a, b are pseudo orbitals, phi / phit are all-electron / pseudo partial
waves, P = <projector|pseudo orbital>, and a prime marks the core-hole dataset.
The formula assumes complete one-centre expansions; its remainder is tested too.
Example: carbon atom in a hard-walled sphere, spherical spin-restricted LDA.
All radial functions are u(r) = r R(r). Hartree atomic units throughout.
"""
from itertools import permutations
from types import SimpleNamespace
import numpy as np
from numpy.polynomial.legendre import Legendre
from scipy.linalg import eigh
from pyscf.dft import libxc

Z, rc, wall = 6, 1.2, 12.0
edges = [0.0, rc, 4.0, wall]
n = 36                                   # Lobatto nodes in each element

# ---------- radial spectral elements ----------
leg = Legendre.basis(n - 1)
x = np.concatenate(([-1.0], np.sort(leg.deriv().roots().real), [1.0]))
lx = leg(x)
wx = 2 / (n * (n - 1) * lx**2)
gap = x[:, None] - x[None, :] + np.eye(n)
D = lx[:, None] / lx[None, :] / gap
np.fill_diagonal(D, 0.0)
np.fill_diagonal(D, -D.sum(axis=1))

size = 3 * (n - 1) + 1
r_all, w_all, k_all = np.zeros(size), np.zeros(size), np.zeros((size, size))
for e in range(3):
    half = (edges[e + 1] - edges[e]) / 2
    s = slice(e * (n - 1), e * (n - 1) + n)
    stiff = 0.5 * (D.T * wx) @ D / half
    r_all[s] = edges[e] + half * (x + 1)
    w_all[s] += half * wx
    k_all[s, s] += stiff
    if e == 0:
        k_in, w_in = stiff[1:, 1:], half * wx[1:]
r, W, K = r_all[1:-1], w_all[1:-1], k_all[1:-1, 1:-1]
m_in = n - 1                             # nodes with 0 < r <= rc
ri = r[:m_in]
one = np.ones_like(r)


def states(v, l):
    """All-electron radial eigenstates, positive at rc."""
    root = np.sqrt(W)
    h = K / np.outer(root, root) + np.diag(v + l * (l + 1) / (2 * r**2))
    en, y = eigh(h)
    u = y / root[:, None]
    return en, u * np.where(u[m_in - 1] < 0, -1.0, 1.0)


def hartree(density, charge):
    """Potential of the radial density 4 pi r^2 rho."""
    rhs = W * density / r - 2 * k_all[1:-1, -1] * charge
    return np.linalg.solve(2 * K, rhs) / r


# radial solver against hydrogenic energy and electrostatic potential
e_h, u_h = states(-Z / r, 0)
assert abs(e_h[0] + Z**2 / 2) < 1e-7
v_exact = (1 - (1 + Z * r) * np.exp(-2 * Z * r)) / r
assert np.max(np.abs(hartree(u_h[:, 0]**2, 1.0) - v_exact)) < 1e-6


def self_consistent(f1s, f2s, f2p):
    v = -(1 + (Z - 1) * np.exp(-1.5 * r)) / r
    for _ in range(400):
        us, up = states(v, 0)[1], states(v, 1)[1]
        dens = f1s * us[:, 0]**2 + f2s * us[:, 1]**2 + f2p * up[:, 0]**2
        rho = np.ascontiguousarray(dens / (4 * np.pi * r**2))
        vxc = np.asarray(libxc.eval_xc('lda,vwn', rho)[1][0]).reshape(-1)
        new = -Z / r + hartree(dens, f1s + f2s + f2p) + vxc
        change = np.max(np.abs(r * (new - v)))
        if change < 1e-8:
            return v
        v = v + 0.35 * (new - v)
    raise AssertionError("self-consistency not reached")


def dataset(v, l, energies):
    """Partial waves, dual projectors and the PAW generalized eigenproblem."""
    cent = l * (l + 1) / (2 * ri**2)
    v_ps = v[m_in - 1] * (ri / rc)**2
    pw = l + 1 + 2 * np.arange(3)
    match = np.array([rc**pw, pw * rc**(pw - 1.0),
                      pw * (pw - 1) * rc**(pw - 2.0)])
    phi, phit, chi = [], [], []
    for en in energies:
        a = k_in + np.diag(w_in * (v[:m_in] + cent - en))
        u = np.ones(m_in)
        u[:-1] = np.linalg.solve(a[:-1, :-1], -a[:-1, -1])
        slope = 2 * (a[-1] @ u)
        curvature = 2 * (v[m_in - 1] + cent[-1] - en)
        c = np.linalg.solve(match, [1.0, slope, curvature])
        ut = (ri[:, None]**pw) @ c
        ut2 = (pw * (pw - 1) * ri[:, None]**(pw - 2.0)) @ c
        phi.append(u)
        phit.append(ut)
        chi.append((en - cent - v_ps) * ut + 0.5 * ut2)
    phi, phit, chi = (np.array(q).T for q in (phi, phit, chi))
    B = phit.T @ (w_in[:, None] * chi)
    proj = chi @ np.linalg.inv(B)
    dS = phi.T @ (w_in[:, None] * phi) - phit.T @ (w_in[:, None] * phit)
    dH = dS * np.array(energies)[None, :] + B
    # surface terms cancel only when the waves join correctly at rc
    assert np.max(np.abs(dH - dH.T)) < 1e-6
    dH = (dH + dH.T) / 2
    G = np.zeros((len(r), len(energies)))
    G[:m_in] = w_in[:, None] * proj
    pot = v + l * (l + 1) / (2 * r**2)
    pot[:m_in] = v_ps + cent
    H = K + np.diag(W * pot) + G @ dH @ G.T
    S = np.diag(W) + G @ dS @ G.T
    return SimpleNamespace(phi=phi, phit=phit, G=G, dS=dS, H=H, S=S)


def pseudo_state(ds, e_ref, u_ref):
    """PAW eigenstate nearest e_ref; u_ref is used only to fix the sign."""
    y = r * (wall - r)
    for _ in range(40):
        y = np.linalg.solve(ds.H - e_ref * ds.S, ds.S @ y)
        y /= np.linalg.norm(y)
    norm = y @ ds.S @ y
    assert norm > 0
    y = y / np.sqrt(norm)
    if np.sum((W * y * u_ref)[m_in:]) < 0:
        y = -y
    return SimpleNamespace(u=y, e=y @ ds.H @ y, ds=ds, P=ds.G.T @ y)


def cross_matrix(A, B, op):
    w = (w_in * op[:m_in])[:, None]
    return A.phi.T @ (w * B.phi) - A.phit.T @ (w * B.phit)


def paw(a, b, op=one):
    return np.sum(W * op * a.u * b.u) + a.P @ cross_matrix(a.ds, b.ds, op) @ b.P


def core_paw(core, b, op=one):
    local = (core * op)[:m_in] * w_in
    return np.sum(W * op * core * b.u) + local @ (b.ds.phi - b.ds.phit) @ b.P


def direct(a, b, op=one):
    return np.sum(W * op * a * b)


# ---------- carbon: ground state and 1s core hole ----------
v_g, v_h = self_consistent(2, 2, 2), self_consistent(1, 2, 2)
ae_g = [states(v_g, l) for l in (0, 1)]
ae_h = [states(v_h, l) for l in (0, 1)]
ref_g, ref_h = [-0.6, 0.4], [-1.1, 0.1]


def build(waves):
    """Pseudo orbitals of both datasets with a given number of waves per l."""
    out = {}
    for tag, v, ae, ref in (("g", v_g, ae_g, ref_g), ("h", v_h, ae_h, ref_h)):
        for l in (0, 1):
            ds = dataset(v, l, ref[:waves])
            for k in range(1 if tag == "g" else (2 if l == 0 else 3)):
                j = k + (1 if l == 0 else 0)     # skip the 1s core state
                name = tag + str(k + 2) + "sp"[l]
                out[name] = pseudo_state(ds, ae[l][0][j], ae[l][1][:, j])
                out[name].ae = ae[l][1][:, j]
                out[name].e_ae = ae[l][0][j]
    return out


orb1, orb = build(1), build(2)
pairs = [("g2s", "h2s"), ("g2s", "h3s"),
         ("g2p", "h2p"), ("g2p", "h3p"), ("g2p", "h4p")]


def worst(o):
    return max(abs(paw(o[a], o[b]) - direct(o[a].ae, o[b].ae)) for a, b in pairs)


err1, err2 = worst(orb1), worst(orb)
err_smooth = max(abs(direct(orb[a].u, orb[b].u) - direct(orb[a].ae, orb[b].ae))
                 for a, b in pairs)
err_energy = max(abs(o.e - o.e_ae) for o in orb.values())

print("Carbon, LDA (Slater exchange, VWN correlation); g = ground, h = core hole")
print(f"augmentation radius {rc} bohr, wall radius {wall} bohr")
print(f"reference energies g {ref_g}, h {ref_h} hartree")
print(f"1s energy: g {ae_g[0][0][0]:.4f}, h {ae_h[0][0][0]:.4f} hartree")
for name, o in orb.items():
    print(f"{name}: energy all-electron {o.e_ae:.5f}, PAW {o.e:.5f} hartree")
print("Overlaps (dimensionless): all-electron, smooth part, mixed formula,"
      " ground-state-matrix shortcut, remainder")

for a_name, b_name in pairs:
    a, b = orb[a_name], orb[b_name]
    da, db = a.ds.phi - a.ds.phit, b.ds.phi - b.ds.phit
    full_a, full_b = a.u.copy(), b.u.copy()
    full_a[:m_in] += da @ a.P
    full_b[:m_in] += db @ b.P
    res_a = a.u[:m_in] - a.ds.phit @ a.P
    res_b = b.u[:m_in] - b.ds.phit @ b.P
    rest = a.P @ da.T @ (w_in * res_b) + (w_in * res_a) @ db @ b.P
    assert abs(direct(full_a, full_b) - paw(a, b) - rest) < 1e-9
    short = direct(a.u, b.u) + a.P @ a.ds.dS @ b.P
    print(f"<{a_name}|{b_name}>: {direct(a.ae, b.ae):.5f}, {direct(a.u, b.u):.5f},"
          f" {paw(a, b):.5f}, {short:.5f}, {rest:.1e}")

print(f"largest overlap error: one wave {err1:.1e}, two waves {err2:.1e},"
      f" smooth part only {err_smooth:.1e}")
print(f"largest PAW energy error {err_energy:.1e} hartree")
# tolerances reflect only two partial waves per angular momentum
assert err_energy < 5e-3 and err2 < 5e-3
assert err2 < err1 and err2 < 0.5 * err_smooth

# recombining the core-hole waves must not change a physical overlap
mix = np.array([[1.0, 0.4], [-0.3, 2.0]])
a, b = orb["g2s"], orb["h2s"]
ds_new = SimpleNamespace(phi=b.ds.phi @ mix, phit=b.ds.phit @ mix,
                         G=b.ds.G @ np.linalg.inv(mix).T)
b_new = SimpleNamespace(u=b.u, ds=ds_new, P=ds_new.G.T @ b.u)
shift_mixed = paw(a, b_new) - paw(a, b)
shift_short = a.P @ a.ds.dS @ (b_new.P - b.P)
print(f"recombined waves, change of <g2s|h2s>: mixed {shift_mixed:.1e},"
      f" shortcut {shift_short:.1e}")
assert abs(shift_mixed) < 1e-10 and abs(shift_short) > 1e-6

# ---------- determinant rule on explicit antisymmetrized tensors ----------
rng = np.random.default_rng(4)
ini, fin, oper = rng.normal(size=(5, 3)), rng.normal(size=(5, 3)), rng.normal(size=(5, 5))


def slater(c):
    t = np.zeros((5, 5, 5))
    for p in permutations(range(3)):
        sign = np.linalg.det(np.eye(3)[list(p)])
        t += sign * np.einsum('i,j,k->ijk', c[:, p[0]], c[:, p[1]], c[:, p[2]])
    return t / np.sqrt(6)


def amplitude(S, Dm):
    total = 0.0
    for k in range(S.shape[1]):
        q = S.copy()
        q[:, k] = Dm[:, k]
        total += np.linalg.det(q)
    return total


t_i, t_f = slater(ini), slater(fin)
acted = (np.einsum('ai,ijk->ajk', oper, t_i) + np.einsum('aj,ijk->iak', oper, t_i)
         + np.einsum('ak,ijk->ija', oper, t_i))
brute = np.sum(t_f * acted)
assert abs(brute - amplitude(fin.T @ ini, fin.T @ oper @ ini)) < 1e-9 * (1 + abs(brute))
assert abs(np.sum(t_f * t_i) - np.linalg.det(fin.T @ ini)) < 1e-9

# ---------- many-body 1s -> np amplitudes ----------
c_g, c_h = ae_g[0][1][:, 0], ae_h[0][1][:, 0]
g2s, g2p, h2s, h2p = (orb[q] for q in ("g2s", "g2p", "h2s", "h2p"))
core_tail = np.sum((W * c_g**2)[m_in:])
s_paw = np.array([[direct(c_h, c_g), core_paw(c_h, g2s)],
                  [core_paw(c_g, h2s), paw(g2s, h2s)]])
s_ae = np.array([[direct(p, q) for q in (c_g, g2s.ae)] for p in (c_h, h2s.ae)])
spect_paw = np.linalg.det(s_paw) * paw(g2p, h2p)**2
spect_ae = np.linalg.det(s_ae) * direct(g2p.ae, h2p.ae)**2
core_orth = core_paw(c_h, h2s)
print(f"ground-state 1s probability beyond rc: {core_tail:.1e}")
print(f"<h1s|g1s> {s_paw[0, 0]:.5f}")
print(f"<h1s|g2s>: PAW {s_paw[0, 1]:.5f}, all-electron {s_ae[0, 1]:.5f}")
print(f"<h2s|g1s>: PAW {s_paw[1, 0]:.5f}, all-electron {s_ae[1, 0]:.5f}")
print(f"<h1s|h2s> from PAW (should vanish): {core_orth:.1e}")
print(f"spectator-spin factor: PAW {spect_paw:.5f}, all-electron {spect_ae:.5f}")
assert np.max(np.abs(s_paw - s_ae)) < 5e-3 and abs(core_orth) < 5e-3
assert abs(spect_paw - spect_ae) < 1.5e-2

ang = 1 / np.sqrt(3)                     # <Y10|cos(theta)|Y00>
amps = []
for name in ("h2p", "h3p", "h4p"):
    f = orb[name]
    z1, z2 = ang * core_paw(c_g, f, r), ang * paw(g2s, f, r)
    y1, y2 = ang * direct(c_g, f.ae, r), ang * direct(g2s.ae, f.ae, r)
    # rows: final np, final 2s; columns: initial 1s, initial 2s
    a_paw = amplitude(np.array([[0, 0], s_paw[1]]), np.array([[z1, z2], [0, 0]]))
    a_ae = amplitude(np.array([[0, 0], s_ae[1]]), np.array([[y1, y2], [0, 0]]))
    first, second = s_paw[1, 1] * z1, -s_paw[1, 0] * z2
    assert abs(a_paw - first - second) < 1e-12
    amps.append((a_paw * spect_paw, a_ae * spect_ae))
    print(f"{name}: <z> with g1s PAW {z1:.5f}, all-electron {y1:.5f} bohr")
    print(f"{name}: <z> with g2s PAW {z2:.5f}, all-electron {y2:.5f} bohr")
    print(f"{name}: direct term {first:.5f}, exchange term {second:.5f},"
          f" sum {a_paw:.5f} bohr")
    print(f"{name}: full amplitude PAW {amps[-1][0]:.5f},"
          f" all-electron {amps[-1][1]:.5f} bohr")
amps = np.array(amps)
assert np.max(np.abs(amps[:, 0] - amps[:, 1])) < 0.05 * np.max(np.abs(amps[:, 1]))
print("success")
```

Printed output:

```
Carbon, LDA (Slater exchange, VWN correlation); g = ground, h = core hole
augmentation radius 1.2 bohr, wall radius 12.0 bohr
reference energies g [-0.6, 0.4], h [-1.1, 0.1] hartree
1s energy: g -9.9477, h -12.2376 hartree
g2s: energy all-electron -0.50085, PAW -0.50085 hartree
g2p: energy all-electron -0.19917, PAW -0.19917 hartree
h2s: energy all-electron -1.08836, PAW -1.08836 hartree
h3s: energy all-electron -0.18920, PAW -0.18920 hartree
h2p: energy all-electron -0.78863, PAW -0.78862 hartree
h3p: energy all-electron -0.13195, PAW -0.13195 hartree
h4p: energy all-electron 0.00914, PAW 0.00914 hartree
Overlaps (dimensionless): all-electron, smooth part, mixed formula, ground-state-matrix shortcut, remainder
<g2s|h2s>: 0.98127, 1.05526, 0.98127, 0.99150, 1.6e-05
<g2s|h3s>: -0.14338, -0.11677, -0.14338, -0.13715, 1.9e-05
<g2p|h2p>: 0.94944, 0.84511, 0.94944, 0.91486, -5.6e-05
<g2p|h3p>: -0.25831, -0.29167, -0.25831, -0.27322, -1.6e-05
<g2p|h4p>: -0.12645, -0.15770, -0.12644, -0.14113, -1.2e-05
largest overlap error: one wave 2.8e-03, two waves 4.0e-06, smooth part only 1.0e-01
largest PAW energy error 1.2e-05 hartree
recombined waves, change of <g2s|h2s>: mixed 0.0e+00, shortcut -9.9e-03
ground-state 1s probability beyond rc: 3.3e-04
<h1s|g1s> 0.99906
<h1s|g2s>: PAW -0.02250, all-electron -0.02237
<h2s|g1s>: PAW 0.02691, all-electron 0.02693
<h1s|h2s> from PAW (should vanish): -1.6e-05
spectator-spin factor: PAW 0.88426, all-electron 0.88426
h2p: <z> with g1s PAW 0.11088, all-electron 0.11085 bohr
h2p: <z> with g2s PAW 0.79026, all-electron 0.79033 bohr
h2p: direct term 0.10880, exchange term -0.02127, sum 0.08754 bohr
h2p: full amplitude PAW 0.07741, all-electron 0.07736 bohr
h3p: <z> with g1s PAW 0.03120, all-electron 0.03119 bohr
h3p: <z> with g2s PAW -0.42089, all-electron -0.42087 bohr
h3p: direct term 0.03062, exchange term 0.01133, sum 0.04195 bohr
h3p: full amplitude PAW 0.03709, all-electron 0.03709 bohr
h4p: <z> with g1s PAW 0.02850, all-electron 0.02850 bohr
h4p: <z> with g2s PAW -0.27489, all-electron -0.27488 bohr
h4p: direct term 0.02797, exchange term 0.00740, sum 0.03536 bohr
h4p: full amplitude PAW 0.03127, all-electron 0.03127 bohr
success
```
